# Nuclear exponents of scalar-relativistic p functions and the missing p1/2 behaviour

## The decision

One way to treat a heavy element is to solve a scalar-relativistic problem first and then to diagonalize the spin-orbit coupling in the basis of its solutions. The implementer must decide whether the scalar p functions suffice as that basis, or whether a radial function made for $p_{1/2}$ must be added. The answer depends on how these functions begin at the nucleus.

For a point nucleus of charge $Z$, the scalar-relativistic function of angular momentum $l$ begins as

$$P(r)\sim r^{s},\qquad s=\sqrt{l(l+1)+1-\zeta^2},\qquad \zeta=Z\alpha. \tag{1}$$

Here $P=rg$, where $g$ is the radial factor of the orbital itself, so $g\sim r^{s-1}$. For $l=1$ the scalar $g$ vanishes at the nucleus, as that of $p_{3/2}$ does, while the $p_{1/2}$ function diverges there. If a quantity depends on the $p_{1/2}$ amplitude close to the nucleus, a $p_{1/2}$ radial function should be in the basis. For valence energies the need is a matter of convergence, to be settled by adding the function and observing the change.

The likeness between the scalar p function and $p_{3/2}$ is limited: the large components vanish with nearby powers. The exponents are not equal, and the ratios of small to large component do not agree.

## Conventions and the radial Dirac equations

Hartree atomic units are used, with $c=1/\alpha$. The energy $E$ excludes the rest energy, $V(r)$ is a spherical mean-field potential, and $0<\zeta<1$. A prime means $d/dr$. The large and small radial functions are $P$ and $Q$, each including a factor $r$. The quantum number $\kappa$ combines $l$ and $j$:

- $\kappa=l$ for $j=l-\tfrac12$, so $\kappa=1$ for $p_{1/2}$;
- $\kappa=-(l+1)$ for $j=l+\tfrac12$, so $\kappa=-2$ for $p_{3/2}$.

In both cases $\kappa(\kappa+1)=l(l+1)$. With

$$M(r)=1+\frac{E-V(r)}{2c^2}, \tag{2}$$

the radial Dirac equations, which are the starting point, read

$$P'=-\frac{\kappa}{r}P+2McQ,\qquad Q'=\frac{\kappa}{r}Q-\frac{E-V}{c}P. \tag{3}$$

## Eliminating the small component

The first equation gives

$$Q=\frac{1}{2Mc}\left(P'+\frac{\kappa}{r}P\right). \tag{4}$$

Differentiate this and multiply by $2Mc$. The derivative of $1/M$ is $-M'/M^2$, which produces the last term:

$$2McQ'=P''+\frac{\kappa}{r}P'-\frac{\kappa}{r^2}P-\frac{M'}{M}\left(P'+\frac{\kappa}{r}P\right).$$

The second Dirac equation, also multiplied by $2Mc$ and with (4) inserted, gives

$$2McQ'=\frac{\kappa}{r}P'+\frac{\kappa^2}{r^2}P-2M(E-V)P.$$

Equate the two. The terms $\kappa P'/r$ cancel, and $-\kappa-\kappa^2=-\kappa(\kappa+1)=-l(l+1)$:

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}{M}\left(P'+\frac{\kappa}{r}P\right)+2M(E-V)P=0.$$

Now write $\kappa=-1+(\kappa+1)$ in the bracket:

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}{M}\left(P'-\frac{P}{r}\right)-(\kappa+1)\frac{M'}{M}\frac{P}{r}+2M(E-V)P=0. \tag{5}$$

Nothing has been approximated so far. The reason for this splitting is that $P'-P/r=rg'$ contains no reference to spin, whereas $-(\kappa+1)$ is the eigenvalue of $\boldsymbol\sigma\cdot\mathbf L$: it equals $l$ for $j=l+\frac12$ and $-(l+1)$ for $j=l-\frac12$. The fourth term is therefore the spin-orbit coupling. Its average over the two levels, weighted by their numbers of states $2j+1$, vanishes:

$$2l\,(l+1)+(2l+2)(-l)=0 .$$

The Koelling-Harmon scalar-relativistic equation is (5) without this term:

$$P''-\frac{l(l+1)}{r^2}P-\frac{M'}{M}\left(P'-\frac{P}{r}\right)+2M(E-V)P=0. \tag{6}$$

"Scalar-relativistic" means this equation throughout. Other separations of spin are possible, and result (1) is not claimed for them. For $l=0$ the only level has $\kappa=-1$, the dropped term is zero, and (6) is the full equation for $P$.

## The leading power at a point nucleus

Let $V=-Z/r$, and define the length

$$r_M=\frac{Z}{2c^2}. \tag{7}$$

Then, with $\epsilon=E/(2c^2)$,

$$M=1+\epsilon+\frac{r_M}{r},\qquad M'=-\frac{r_M}{r^2},$$

$$\frac{M'}{M}=-\frac{r_M}{r\,[r_M+(1+\epsilon)r]}=-\frac1r+\frac{1+\epsilon}{r_M}+O(r).$$

For $r\ll r_M$ the potential dominates $M$, and the coefficient $M'/M$ becomes $-1/r$ whatever the value of $Z$. The last term of (6) needs

$$2M(E-V)=2\left(\frac{r_M}{r}+1+\epsilon\right)\left(\frac Zr+E\right)=\frac{2Zr_M}{r^2}+O\!\left(\frac1r\right),\qquad 2Zr_M=\frac{Z^2}{c^2}=\zeta^2 .$$

The energy appears only in the terms of order $1/r$ and beyond, so it does not affect the leading power.

To see what the spin-orbit term does, keep it with a factor $\lambda$: $\lambda=0$ is the scalar equation and $\lambda=1$ the Dirac equation. Insert $P=r^s$ and collect the coefficients of $r^{s-2}$:

- $P''$ gives $s(s-1)$;
- the centrifugal term gives $-l(l+1)$;
- $-(M'/M)(P'-P/r)$ gives $+(s-1)$, because $M'/M\to-1/r$;
- the spin-orbit term gives $+\lambda(\kappa+1)$, for the same reason;
- the last term gives $+\zeta^2$.

Since $s(s-1)+(s-1)=s^2-1$, the sum vanishes when

$$s^2=l(l+1)+1-\lambda(\kappa+1)-\zeta^2. \tag{8}$$

For $\lambda=0$ this is (1). For $\lambda=1$, replace $l(l+1)$ by $\kappa^2+\kappa$; what remains is the Dirac exponent

$$\gamma=\sqrt{\kappa^2-\zeta^2}. \tag{9}$$

Equation (8) shows why the defect is one of form and not merely of size. Near a point nucleus the spin-orbit term scales as $1/r^2$, like the centrifugal term. Dropping it changes the power of $r$ itself.

The positive root is taken. For the scalar p function the other solution, $r^{-s}$, is not normalizable: $s>\sqrt2$ when $\zeta<1$, so $\int r^{-2s}dr$ diverges at the origin. For $p_{1/2}$ the same argument requires $\gamma>\frac12$, or $\zeta<\sqrt3/2$, which holds up to $Z=118$.

A mean-field potential that adds to $-Z/r$ only terms less singular than $1/r$ leaves (8) unchanged. Whether a given exchange-correlation potential meets this condition must be checked for that functional.

## Where the scalar exponent lies

The number $l(l+1)+1$ is the average of $\kappa^2$ over the two spin-orbit levels, again with weights $2j+1$:

$$\frac{2l\,l^2+(2l+2)(l+1)^2}{4l+2}=\frac{l^3+(l+1)^3}{2l+1}=l^2+l+1 .$$

The last step uses $a^3+b^3=(a+b)(a^2-ab+b^2)$ with $a=l$ and $b=l+1$. The scalar equation thus averages the squares of the exponents. For p functions, (1) and (9) give

$$\gamma_{1/2}=\sqrt{1-\zeta^2},\qquad s=\sqrt{3-\zeta^2},\qquad \gamma_{3/2}=\sqrt{4-\zeta^2}. \tag{10}$$

The differences of squares are $s^2-\gamma_{1/2}^2=2$ and $\gamma_{3/2}^2-s^2=1$. Factorizing both and dividing,

$$\frac{s-\gamma_{1/2}}{\gamma_{3/2}-s}=\frac{2(\gamma_{3/2}+s)}{s+\gamma_{1/2}}>2, \tag{11}$$

because $\gamma_{3/2}>\gamma_{1/2}$. The scalar exponent is more than twice as close to $p_{3/2}$ as to $p_{1/2}$.

For $Z=80$, $\zeta=0.5838$, and integration of the differential equations gives $0.8119$, $1.6307$ and $1.9129$ for $p_{1/2}$, scalar p and $p_{3/2}$. The distances are $0.8188$ and $0.2822$, with ratio $2.9$. In terms of $g$, the powers are

$$g_{1/2}\sim r^{-0.188},\qquad g_{\rm scalar}\sim r^{0.631},\qquad g_{3/2}\sim r^{0.913}.$$

The first diverges and the other two vanish.

This matters directly for a second-variation basis. All scalar p functions in the same potential begin with the same power, because $s$ does not depend on $E$. The derivative of such a function with respect to $E$, used in linearized methods, begins with no lower power. A finite sum of these functions therefore vanishes at a point nucleus and cannot reproduce the divergence of $p_{1/2}$. Energies may still converge as functions are added; the rate of that convergence is not examined here.

## The small component

Near the point nucleus $2Mc\to 2cr_M/r=\zeta/r$. Inserting $P\sim r^\gamma$ in the first Dirac equation gives $(\gamma+\kappa)P/r=\zeta Q/r$, hence

$$\frac QP\to\frac{\gamma+\kappa}{\zeta}. \tag{12}$$

At $Z=80$ this is $(0.8119+1)/0.5838=3.104$ for $p_{1/2}$ and $(1.9129-2)/0.5838=-0.149$ for $p_{3/2}$. Close to the nucleus the "small" component of $p_{1/2}$ is the larger one and supplies $3.104^2\approx9.6$ times the density of the large one. Its angular momentum is $2j-l=0$, so this is an s-like contribution. For $p_{1/2}$ the ratio $(1+\gamma)/\zeta$ exceeds one at every $\zeta<1$. This limiting value of $Q/P$ holds only for $r\ll r_M$, a region whose size is proportional to $Z$.

In the scalar problem one defines an auxiliary function by (4) with $\kappa$ replaced by $-1$:

$$P'=\frac Pr+2McQ. \tag{13}$$

Differentiating $2McQ=P'-P/r$ as before gives

$$2McQ'=P''-\frac{P'}{r}+\frac{P}{r^2}-\frac{M'}{M}\left(P'-\frac Pr\right).$$

Equation (6) replaces the first and last terms together by $l(l+1)P/r^2-2M(E-V)P$. The middle two equal $-(P'-P/r)/r=-2McQ/r$. Division by $2Mc$ yields the second equation to be programmed:

$$Q'=-\frac Qr+\left[\frac{l(l+1)}{2Mcr^2}+\frac{V-E}{c}\right]P. \tag{14}$$

Its starting ratio at a point nucleus is $Q/P=(s-1)/\zeta$, about $1.08$ for p at $Z=80$. This is neither of the Dirac ratios. The auxiliary $Q$ begins with the same power $s$ as $P$, so $Q/r$ vanishes at a point nucleus as it does for $p_{3/2}$, but the ratio $Q/P$ does not match. Even when $Q$ is rebuilt from (4) with $\kappa=-2$, the ratio is $(s-2)/\zeta=-0.63$, against $-0.149$ for $p_{3/2}$.

## The light-element limit

As $\zeta\to0$ the exponent (1) for $l=1$ tends to $\sqrt3$, not to the nonrelativistic value 2. There is no contradiction, because the region where it applies shrinks with $r_M$. For $r_M\ll r\ll 1/Z$ one has $M\approx1$ and $M'/M\approx-r_M/r^2$. Put $P=r^2+b(r)$ with $b$ small. To first order in $r_M$,

$$b''-\frac{2b}{r^2}=-\frac{r_M}{r^2}\,(2r-r)=-\frac{r_M}{r},$$

which $b=r_Mr/2$ solves, since then $b''=0$. The local exponent is

$$\frac{d\ln P}{d\ln r}=\frac{2r^2+r_Mr/2}{r^2+r_Mr/2}\approx2-\frac{r_M}{2r}.$$

The exponential factor $e^{-Zr/2}$ of the nonrelativistic 2p function subtracts a further $Zr/2$. For $Z=1$, $r_M=2.663\times10^{-5}$ bohr. At $r=3\times10^{-3}$ bohr the estimate is $2-0.0044-0.0015=1.9941$, which agrees with the integrated value $1.9941$. At $10^{-8}$ bohr the exponent is $1.7321$.

## A nucleus of finite size

For a uniformly charged sphere of radius $R$,

$$V=-\frac{Z}{2R}\left(3-\frac{r^2}{R^2}\right)\quad(r<R). \tag{15}$$

Now $M$ tends to a finite value $M_0$ at the centre, and $M'/M$ is proportional to $r$. In (5), both terms with $M'/M$ and the last term are then of order $r^s$, while the first two are of order $r^{s-2}$. The leading balance is $s(s-1)=l(l+1)$, so $s=l+1$. All large p functions, scalar or Dirac, begin as $P=ar^2$. Exponent (1) must not be used as a starting condition here.

For the scalar p function, (13) gives the starting value $Q=ar/(2M_0c)$. For $p_{1/2}$, (4) gives $Q=(2ar+ar)/(2M_0c)=3ar/(2M_0c)$. Since $Q/r$ stays finite while $P/r$ vanishes, the $p_{1/2}$ density at the centre comes from the small component.

The equality of powers inside the nucleus does not remove the deficit. When $R\ll r_M$, the functions follow different powers between $R$ and $r_M$, and so reach the nuclear surface with different amplitudes; the example below gives the size of this difference for $Z=80$. The condition holds only for heavy elements: with nuclear radii of about $1.2A^{1/3}$ fm ($A$ the mass number), $r_M/R$ is about 16 at $Z=80$, about 4 at $Z=8$, and of order 1 for hydrogen.

## Worked example: the 2p level at $Z=80$

The system is a one-electron ion, without electron repulsion or corrections from quantum electrodynamics. With $c=137.036$,

$$r_M=\frac{80}{2(137.036)^2}=2.130\times10^{-3}\ \text{bohr}.$$

For a point nucleus the local exponents $d\ln P/d\ln r$ are:

| $r$ (bohr) | $p_{1/2}$ | scalar p | $p_{3/2}$ |
|---|---|---|---|
| $10^{-8}$ | 0.812 | 1.631 | 1.913 |
| $10^{-4}$ | 0.837 | 1.634 | 1.909 |
| $10^{-3}$ | 1.001 | 1.646 | 1.873 |
| $10^{-2}$ | 1.142 | 1.410 | 1.513 |

The limiting powers describe the functions well up to about $10^{-4}$ bohr. This radius is smaller than that of the finite nucleus used below, so the pure powers belong to the point-nucleus model. At $10^{-2}$ bohr, beyond $r_M$, the three are much closer together.

The fraction of the large-component norm $\int P^2dr$ inside $10^{-4}$ bohr is $6.90\times10^{-9}$ for $p_{1/2}$, $8.81\times10^{-12}$ for scalar p and $8.44\times10^{-13}$ for $p_{3/2}$. The scalar function thus has too little weight by a factor of 783 relative to $p_{1/2}$, and about 10 times too much relative to $p_{3/2}$. Inside $10^{-3}$ bohr the first factor has fallen to 23. Pure powers would change it by $10^{2(1.6307-0.8119)}\approx43$ per decade; the actual change, $783/23.5\approx33$, is smaller because the local exponents approach each other.

The energies are $-904.85$, $-840.85$ and $-817.81$ hartree for $p_{1/2}$, scalar p and $p_{3/2}$. The scalar level lies $64.00$ hartree above the first and $23.04$ below the second, a ratio of $2.8$. First-order spin-orbit coupling with one common radial function would shift the levels in proportion to $\boldsymbol\sigma\cdot\mathbf L=-2$ and $+1$, a ratio of 2. The weighted mean of the Dirac levels is

$$\frac{2(-904.85)+4(-817.81)}{6}=-846.82\ \text{hartree},$$

which is $5.97$ hartree below the scalar level. This difference is an effect beyond first order; how much of it comes from the region near the nucleus is not separated here.

With a uniform nucleus of chosen radius $7$ fm, or $1.323\times10^{-4}$ bohr, both exponents at $0.01R$ are 2.000. At $5R$ they are $0.981$ for $p_{1/2}$ and $1.645$ for scalar p, so the difference has reappeared outside the nucleus. The $p_{1/2}$ exponent is $1.03$ at $2R$ and $1.05$ at $10R$; at these radii it stays near 1 and does not come down to the point-nucleus limit $0.812$. The fractions inside $R$ are $5.01\times10^{-9}$ and $2.47\times10^{-11}$, with ratio 203. The finite size raises the $p_{1/2}$ energy by $0.027$ hartree and leaves the scalar one unchanged to the $0.001$ hartree printed.

These weights omit $Q$, which adds further $p_{1/2}$ density near the nucleus. The numerical check obtains the exponents by integrating outward from arbitrary starting data, so that the regular solution and its power emerge from the equations.

## Use in a program

1. For a point nucleus, start the scalar functions with (1) and $Q/P=(s-1)/\zeta$, at $r\ll r_M$. For a finite nucleus, start with $P\propto r^{l+1}$.
2. To supply the missing behaviour, solve (3) with $\kappa=1$ in the same potential and add the resulting radial function to the p basis before the spin-orbit diagonalization. The large component alone repairs the power of $g$ for $p_{1/2}$. If the added radial function is offered to both values of $j$, the $p_{3/2}$ states take it up as well and then begin with the $p_{1/2}$ power. In the $Z=80$ example, with the $2p_{1/2}$ function added to between 1 and 20 scalar p functions, the $2p_{3/2}$ energy improves, but its large component at $10^{-4}$ bohr has the wrong sign and 9 to 14 times the correct magnitude. Where $p_{3/2}$ amplitudes near the nucleus matter, restrict the added function to $j=\tfrac12$ or check those amplitudes separately. The amplitude is set by the coefficient of the added function, which depends on the rest of the basis, so its convergence must be checked separately. The s-like density also requires the small component, either kept explicitly or rebuilt from (4).
3. Judge the result by the quantity wanted. An amplitude at the nucleus tests the region $r<r_M$ directly, whereas a total norm hardly senses it: even for $p_{1/2}$, only $3.9\times10^{-6}$ of the large-component norm in the example lies within $10^{-3}$ bohr, which is about half of $r_M$.

## Computed results

```
Exponents of P measured at r = 1e-8 bohr (dimensionless)
  Z   Z*alpha   p1/2     scalar p  p3/2
   1  0.00730  1.0002   1.7321    2.0000
  20  0.14595  0.9893   1.7259    1.9947
  50  0.36487  0.9311   1.6932    1.9664
  80  0.58379  0.8119   1.6307    1.9129
Z=80, Q/P at the nucleus, p1/2: 3.104
Z=80, Q/P at the nucleus, p3/2: -0.149
Z=1, r_M = 2.663e-05 bohr
Z=1, scalar p exponent at r = 3e-3 bohr: 1.9941
Z=80, c = 137.035999 a.u., r_M = 2.1301e-03 bohr
Z=80 point nucleus, 2p energies (hartree)
  p1/2      -904.848
  scalar p  -840.848
  p3/2      -817.807
Z=80 point nucleus, local exponent d ln P / d ln r
  r (bohr)   p1/2     scalar p  p3/2
  1e-08     0.8119   1.6307    1.9129
  1e-05     0.8145   1.6310    1.9125
  1e-04     0.8369   1.6337    1.9089
  1e-03     1.0009   1.6459    1.8729
  1e-02     1.1419   1.4100    1.5129
Z=80 point nucleus, fraction of large-component norm inside r
  r (bohr)   p1/2        scalar p    p3/2
  1e-04     6.897e-09   8.806e-12   8.444e-13
  1e-03     3.903e-06   1.663e-07   5.327e-08
  1e-02     6.366e-03   2.744e-03   1.978e-03
  p1/2 : scalar p fraction ratio at 1e-04 bohr: 783.24
  p1/2 : scalar p fraction ratio at 1e-03 bohr: 23.46
Uniform nucleus, chosen radius: 7.0 fm = 1.3228e-04 bohr
  state      E (hartree)  exponent 0.01R  exponent 5R  fraction inside R
  p1/2       -904.821     1.9999          0.9809       5.007e-09
  scalar p   -840.848     2.0000          1.6446       2.469e-11
  p1/2 : scalar p fraction ratio inside R: 202.81
```
